Lifetime Distribution for Power-Law Drift with a Lognormal Prefactor

Problem

A transistor parameter drifts under constant stress. In device after device the magnitude of the drift follows

D(t) = A (t/t₀)^(1/6), t₀ = 1 s.

The prefactor A is the drift at one second. It differs between devices, and ln A is normally distributed with mean ln A₅₀ and standard deviation s. Here ln is the natural logarithm, and A is divided by a fixed unit, such as 1 mV, before its logarithm is taken. A device fails when its drift first reaches a threshold D_c, the same for all devices.

(a) Find the probability distribution of the lifetime T, with its median and its width.

(b) Evaluate it for a p-channel silicon transistor under negative gate bias, with A₅₀ = 1.5 mV, s = 0.10 and D_c = 50 mV. Find the median life, the mean life, the time by which 0.1 % of devices have failed, and the fraction failed after ten years.

(c) Determine which departures from the assumptions shift the distribution, which widen it, and which change its form.

The drift is taken to be smooth and without a ceiling, the exponent is common to all devices, and no other failure mechanism competes. These assumptions hold until part (c).

First estimate by scaling

At the threshold, D_c is proportional to A T^(1/6). With D_c fixed, T must therefore be proportional to A⁻⁶. The typical life follows from the typical prefactor:

T₅₀ ≈ t₀ (D_c/A₅₀)⁶ = (33.333)⁶ s = 1.37 × 10⁹ s = 43.5 years.

For a small change of the prefactor, differentiation of A⁻⁶ gives

δT/T ≈ −6 δA/A.

A device that drifts 10 % more than the median should thus live about 60 % less long. The relative spread of the lifetimes should be about 6s = 0.60. Taken literally, this puts the one-standard-deviation band between 0.4 T₅₀ and 1.6 T₅₀, or 17.4 to 69.5 years.

The estimate identifies the sixfold amplification, but 60 % is not a small change. It also says nothing about the shape of the distribution, on which the early failures depend.

Exact solution

Since A is positive, D(t) rises continuously from zero without bound. Each device therefore crosses the threshold once, at the time that satisfies

A (T/t₀)^(1/6) = D_c.

Division by A and raising to the sixth power give

T = t₀ (D_c/A)⁶.

The logarithm of this equation is

ln(T/t₀) = 6 ln D_c − 6 ln A.

The right-hand side is a constant plus a multiple of a normal variable, so ln T is itself normal. The distribution can also be found directly from the failure event, which shows where the signs go. A device has failed by time t if its drift at t is at least D_c:

P(T ≤ t) = P[A (t/t₀)^(1/6) ≥ D_c]
= P[ln A ≥ ln D_c − (1/6) ln(t/t₀)].

Write ln A = ln A₅₀ + sZ, where Z is a standard normal variable. The condition becomes

Z ≥ [ln(D_c/A₅₀) − (1/6) ln(t/t₀)]/s.

Define T₅₀ = t₀ (D_c/A₅₀)⁶. Then ln(D_c/A₅₀) = (1/6) ln(T₅₀/t₀), and the condition is

Z ≥ −ln(t/T₅₀)/(6s).

Let Φ be the cumulative distribution function of Z. The normal law is symmetric, so P(Z ≥ −x) = Φ(x), and

P(T ≤ t) = Φ[ln(t/T₅₀)/S], S = 6s.

This is a lognormal distribution with median T₅₀ and log-standard deviation 6s. The minus sign in −6 ln A reverses the order of the devices: the largest prefactors give the shortest lives. It does not make the width negative, because a standard deviation is multiplied by the magnitude of the coefficient. Differentiation with respect to t gives the density

f(t) = exp{−[ln(t/T₅₀)]²/(2S²)} / [t S √(2π)].

The same steps with a common exponent n > 0 give S = s/n. A small exponent spreads the lifetimes because a given ratio of prefactors then corresponds to a large ratio of times.

Quantiles follow by inversion. If a fraction p has failed at T_p, and z_p is defined by Φ(z_p) = p, then

T_p = T₅₀ exp(S z_p).

For the mean, write T = T₅₀ exp(SW), with W standard normal, and complete the square in the exponent:

Sw − w²/2 = S²/2 − (w − S)²/2.

The remaining Gaussian integral equals one, so

⟨T⟩ = T₅₀ exp(S²/2) = T₅₀ exp(18s²).

The mean exceeds the median because the long-lived devices weigh heavily in it. Replacing S by 2S in the same integral gives ⟨T²⟩ = T₅₀² exp(2S²), hence

(standard deviation of T)/⟨T⟩ = √[exp(S²) − 1].

This ratio approaches S when S is small. At finite width the factor of six belongs to the standard deviation of the logarithm, not to that of the lifetime itself.

For the example, S = 6 × 0.10 = 0.60 and T₅₀ = 43.47 years. The requested numbers are

⟨T⟩ = 43.47 exp(0.18) = 52.0 years,

T₀.₁% = 43.47 exp(−3.0902 × 0.60) = 6.8 years.

At ten years the argument of Φ is

ln(10/43.47)/0.60 = −2.449,

and the failed fraction is Φ(−2.449) = 0.72 %. This is the probability for one device. It is not the failure probability of a circuit containing many devices.

Comparison of the estimate and the solution

The scaling estimate has the correct median and the correct power. Its error comes from replacing an exponential by a straight line. In terms of Z,

T/T₅₀ = exp(−6sZ) = 1 − 6sZ + 18s²Z² − …

The estimate keeps the first two terms. It needs 6s|Z| ≪ 1, which is a stronger condition than s ≪ 1 and fails first in the tails. The exact one-standard-deviation band extends from T₅₀/1.822 to 1.822 T₅₀, or 23.9 to 79.2 years, instead of 17.4 to 69.5 years. It is symmetric in ratio, not in difference.

The early failures show the error more strongly. A normal distribution of T with relative width 0.60 would put the 0.1 % point at

T₅₀ (1 − 0.60 × 3.0902) = −0.85 T₅₀,

a negative lifetime. The straight line cannot be used there, however well it serves near the median.

Departures from the assumptions

First, suppose that A is normal instead of lognormal, with the same mean and standard deviation. Let r be the ratio of that standard deviation to the mean, here about 0.10. Negative prefactors then lie about ten standard deviations below the mean and can be ignored for quantiles and failed fractions. The mean life exists only if A is kept away from zero, because A⁻⁶ cannot be integrated there. Apart from a constant,

ln A = ln(1 + rZ) ≈ rZ − r²Z²/2.

After its mean is subtracted, this is rZ − r²(Z² − 1)/2. The leading term in the average of its cube is

−(3/2) r⁴ ⟨Z²(Z² − 1)⟩ = −(3/2) r⁴ (3 − 1) = −3r⁴.

Division by the cube of the standard deviation, r³, gives a skewness of −3r for ln A. Multiplication by −6 reverses the sign, so ln T has skewness of about +0.3. A random sample of 40000 devices, with each crossing found by bisection, gives 0.31. The lifetime is no longer lognormal, and the fraction failed at ten years is 0.34 % instead of 0.72 %. A modest change in the assumed tail of A halves the predicted early failures.

Second, let every drift be multiplied by the same factor m. Replacing A by mA in the lifetime equation gives

T → m⁻⁶ T.

The median shifts, while S stays the same. Let the prefactor vary with oxide field as exp(gE), with g = 0.50 cm/MV as a rough trial value. For a 2.0 nm oxide at 1.20 V, a supply 5 % too high adds 0.06 V. With the other voltage drops held fixed, the field rises by 0.06 V/2.0 nm = 0.30 MV/cm. Lifetimes are then multiplied by

exp(−6 × 0.50 × 0.30) = 0.407,

and the fraction failed at ten years rises to 17 %. This is an upper estimate. In a real device part of the extra voltage is taken up by the silicon surface and the hole layer; a one-dimensional charge balance with an undepleted gate gives a field rise of 0.23 MV/cm for a quantised hole layer and 0.28 MV/cm for a classical one, and a fraction of 10 to 15 %. Depletion of a polysilicon gate doped to 10²⁰ cm⁻³ lowers the quantised values to about 0.21 MV/cm and 8 %.

For temperature, let the prefactor vary as exp[−E_a/(kT_abs)], where k is Boltzmann's constant, T_abs the absolute temperature and E_a = 0.10 eV a rough trial value. A device at 403.15 K instead of 398.15 K then has its life multiplied by 0.805, and the ten-year fraction becomes 1.8 %. If instead 20 % of the drift recovers before it is judged, m = 0.80 and lifetimes are multiplied by 0.80⁻⁶ = 3.8. A constant recovered fraction is a simplification, since recovery depends on the time allowed for it.

Third, the drift may have a ceiling D_m set by a finite number of sites that can be charged. A simple form with the correct early behaviour is

D = D_m {1 − exp[−A (t/t₀)^(1/6)/D_m]}.

Setting D = D_c < D_m, isolating the exponential and taking its logarithm give

A (T/t₀)^(1/6) = −D_m ln(1 − D_c/D_m).

The right-hand side replaces D_c in the original solution. Every life is therefore multiplied by

[−(D_m/D_c) ln(1 − D_c/D_m)]⁶.

With a common ceiling, T remains lognormal with the same S. If D_m ≤ D_c, no device crosses. A trial density of 5 × 10¹² sites per cm², each holding one elementary charge at the interface, gives D_m = 464 mV for an oxide of relative permittivity 3.9. This is the charge per area divided by the oxide capacitance per area. The lifetime factor is 1.40. If the ceiling is instead proportional to A, as when both follow the site density, this factor differs between devices and S rises from 0.60 to about 0.64.

Fourth, the drift can weaken its own cause. At fixed gate voltage, charge trapped at the interface replaces mobile holes in the channel. If the surface potential is held fixed, the oxide field does not change, but the part of it that ends on mobile holes falls by D/d, where d is the oxide thickness. At threshold the reduction is 50 mV/2.0 nm = 0.25 MV/cm. Suppose that the growth rate follows this part of the field, with the same coefficient g, and the drift already accumulated. Then

d(D⁶)/dt = (A⁶/t₀) exp(−6gD/d).

Without the exponential this returns the original power law. Separate the variables, use d(D⁶) = 6D⁵ dD, and set D = D_c u:

T = t₀ (D_c/A)⁶ ∫₀¹ 6u⁵ exp(6gD_c u/d) du.

The coefficient of u in the exponent is 6 × 0.50 × 0.25 = 0.75, and numerical integration gives a factor of 1.91. It is the same for every device, so S is again unchanged. Its size depends on the assumed rate law. If D grows per unit of (t/t₀)^(1/6) at the rate A exp(−gD/d), the factor is [(exp(0.125) − 1)/0.125]⁶ = 1.46. If the whole drift is multiplied by exp(−gD/d), it is exp(0.75) = 2.12. Both the ceiling and this feedback lengthen life within their models. The fall D/d is an upper limit: when the surface potential is allowed to move, the same charge balance gives 0.19 to 0.23 MV/cm, from a quantised to a classical hole layer, and a factor of 1.6 to 1.8. The oxide field itself then rises slightly, so if the rate followed the whole oxide field, as in the second departure, life would instead be shortened, by about 4 to 14 %. Which field governs the rate is an assumption here.

Fifth, let the exponent vary between devices. Take n to be normal with mean 1/6 and standard deviation s_n = 0.005, independent of A at one second. Since ln(T/t₀) = ln(D_c/A)/n, a first-order change is

δ ln T = −6 δ ln A − 36 ln(D_c/A₅₀) δn.

The two contributions are independent, so their variances add. The second has standard deviation 36 × 3.5066 × 0.005 = 0.63, and the total is

√(0.60² + 0.63²) = 0.87.

An exponent spread of only 3 % of the mean thus contributes about as much as the 10 % prefactor spread. The lifetime is no longer exactly lognormal, because n stands in the denominator.

The fraction failed at a fixed time needs no such approximation. Let x = ln(t/t₀). Failure means ln A + nx ≥ ln D_c, and the left-hand side is normal with variance s² + s_n²x². Therefore

P(T ≤ t) = Φ{[x/6 − ln(D_c/A₅₀)]/√(s² + s_n²x²)}.

This expression treats exponents n ≤ 0 as absent; they lie more than 33 standard deviations below the mean. The mean life, unlike this fraction, exists only if n is kept away from zero. At ten years, x = 6 × 3.5066 − 2.449 × 0.60 = 19.57, and the failed fraction is 4.0 %. The reference time matters here. At another time t₁ the logarithm of the drift is ln A + n ln(t₁/t₀), which is correlated with n even though A is not. If instead the drift at t₁ is independent of n, the exponent contributes about 6 s_n ln(T₅₀/t₁). For t₁ = 10⁴ s this is 0.36, the total width is 0.70 and the ten-year fraction is 1.5 %.

Comparison with a real transistor

The example represents negative-bias temperature instability, the drift of threshold voltage in p-channel transistors under negative gate bias and heat. The oxide thickness, voltage and temperature are rough values for such devices, and the exponent 1/6 is taken as a model of their long-term drift. The values of A₅₀ and s are round model parameters. The gate area, taken as 10 µm², is large compared with that of a modern logic transistor, and this suppresses the randomness of individual charges. One elementary charge at the interface shifts the threshold voltage by h = 0.928 µV in the charge-sheet estimate, the charge divided by the oxide capacitance of the gate. This value is taken as the mean step, although the mean step of a real channel can differ from it. If charges arrive independently and their steps are exponentially distributed, the mean square step is 2h². A mean drift D_c consists of D_c/h charges on average, so its variance is (D_c/h)(2h²) = 2hD_c. The relative drift spread is √(2h/D_c), and to leading order the sixth power turns it into a log-lifetime spread of

6 √(2h/D_c) = 0.037.

Added in quadrature, this changes S from 0.600 to 0.601. Because h is inversely proportional to area, a gate one hundred times smaller would have a contribution ten times larger, about 0.37. For a gate of 0.01 µm² the contribution is about 1.2, larger than S itself, and ln T is then skewed. For the 10 µm² gate and the trial values used here, the supply error raises the ten-year fraction most, from 0.72 % to at most 17 %, and the exponent spread, taken as independent of A at one second, widens the distribution most. The ranking of widths does not carry over to small gates. At 0.01 µm² the discrete charges supply about 60 % of the variance of ln T, even with the exponent spread included, and their share grows as the area falls. Together with the prefactor spread they raise the ten-year fraction to about 13 %.

Oxide breakdown is a separate failure mechanism. Suppose that a chip with 0.10 cm² of gate area just meets a target of 0.010 % breakdown in ten years, and that breakdown sites occur independently and uniformly over the area. Survival probabilities of separate areas then multiply. The transistor has 10⁻⁶ of the chip's gate area, so its breakdown probability is

1 − (1 − 10⁻⁴)^(10⁻⁶) ≈ 10⁻¹⁰.

This is negligible beside the drift failures of one device. The conclusion depends on the assumed target being met at the same voltage and temperature.

Numbers in the example were calculated in double precision.
